# Enthalpy-entropy compensation from random errors in van't Hoff fits: a program that tests the result

```python
"""
Result under test: independent, equal random errors in ln K make repeated
van't Hoff fits of ONE reaction scatter along a line in the (dS, dH) plane.
With x = 1/T, m = mean(x), s^2 = mean((x-m)^2), T_hm = 1/m, c = s/m:
  regression of dS on dH has slope 1/T_hm (exactly),
  regression of dH on dS has slope T_hm/(1+c^2),
  correlation of the errors is 1/sqrt(1+c^2).
dH: reaction enthalpy (J/mol), dS: reaction entropy (J/mol/K),
sigma: standard deviation of ln K, n: number of temperatures.
Covariances are obtained from numerical line fits and from simulated data.
"""
import numpy as np
from scipy.constants import R, N_A, e, torr, bar

rng = np.random.default_rng(12345)


def vant_hoff(T, lnK, weights=None):
    """Fit ln K against 1/T; columns of lnK are separate data sets."""
    slope, intercept = np.polyfit(1 / T, lnK, 1, w=weights)
    return -R * slope, R * intercept


def error_covariance(T, noise_cov, weights=None):
    """Covariance of (dH, dS), from fits to unit disturbances of each point."""
    response = np.vstack(vant_hoff(T, np.eye(len(T)), weights))
    return response @ noise_cov @ response.T


def two_slopes(V):
    """Temperatures dH/dS from regressing dH on dS and dS on dH."""
    return V[0, 1] / V[1, 1], V[0, 0] / V[0, 1]


def window(T):
    x = 1 / T
    return x.mean(), x.std()


def close(a, b, rtol):
    assert np.allclose(a, b, rtol=rtol, atol=0), (a, b)


# ---------- model precursor: dimer -> 2 monomers ----------
T = np.arange(340.0, 401.0, 10.0)
n = len(T)
H0, S0, sigma = 85e3, 180.0, 0.05
lnK_true = -H0 / (R * T) + S0 / R
m, s = window(T)
T_hm, c = 1 / m, s / m
sd_H = R * sigma / (np.sqrt(n) * s)
sd_S = sd_H * np.sqrt(m**2 + s**2)
slope_HS = T_hm / (1 + c**2)
rho = 1 / np.sqrt(1 + c**2)

V = error_covariance(T, sigma**2 * np.eye(n))
close(np.sqrt(np.diag(V)), [sd_H, sd_S], 1e-7)
close(two_slopes(V), [slope_HS, T_hm], 1e-7)
close(V[0, 1] / np.sqrt(V[0, 0] * V[1, 1]), rho, 1e-7)

# major axis of the error ellipse, axes in kJ/mol and J/mol/K
scale = np.diag([1e-3, 1.0])
axis = np.linalg.eigh(scale @ V @ scale)[1][:, -1]
major_slope = 1e3 * axis[0] / axis[1]
assert slope_HS < major_slope < T_hm

# free energy: no error correlation with dH at T_hm, but one at 298.15 K
def enthalpy_gibbs(temp):
    g = np.array([1.0, -temp])
    var_G, cov_HG = g @ V @ g, V[0] @ g
    return np.sqrt(var_G), cov_HG / np.sqrt(var_G * V[0, 0])

sd_G, corr_hm = enthalpy_gibbs(T_hm)
close(sd_G, T_hm * R * sigma / np.sqrt(n), 1e-6)
assert abs(corr_hm) < 1e-6
T_room = 298.15
sd_G_room, corr_room = enthalpy_gibbs(T_room)
part_H = (1 - T_room * m) * sd_H
part_y = T_room * R * sigma / np.sqrt(n)
close(corr_room, part_H / np.hypot(part_H, part_y), 1e-6)

# ---------- simulated campaigns of N repeats of the same reaction ----------
N, campaigns = 20, 20000
noise = sigma * rng.standard_normal((n, N * campaigns))
H, S = vant_hoff(T, lnK_true[:, None] + noise)
close(two_slopes(np.cov(H, S)), [slope_HS, T_hm], 1e-3)
Hc, Sc = H.reshape(campaigns, N), S.reshape(campaigns, N)
dHc = Hc - Hc.mean(axis=1, keepdims=True)
dSc = Sc - Sc.mean(axis=1, keepdims=True)
inverse_slopes = (dHc * dSc).sum(axis=1) / (dHc**2).sum(axis=1)
rel_se = c / np.sqrt(N - 3)
close(inverse_slopes.std() / m, rel_se, 0.04)
one = np.cov(Hc[0], Sc[0])
one_slopes = two_slopes(one)
one_r2 = one[0, 1]**2 / (one[0, 0] * one[1, 1])

# other chemistry, other window, uniform noise, shared heat-capacity curvature
T_hot = np.arange(600.0, 701.0, 20.0)
m_hot, s_hot = window(T_hot)
Cp = 20.0
def curved_lnK(temp, H_ref, S_ref, T_ref):
    return (-(H_ref + Cp * (temp - T_ref)) / (R * temp)
            + (S_ref + Cp * np.log(temp / T_ref)) / R)
flat_noise = 0.3 * rng.uniform(-1, 1, (len(T_hot), 200000))
hot = vant_hoff(T_hot, curved_lnK(T_hot, -40e3, -90.0, 650.0)[:, None]
                + flat_noise)
hot_slopes = two_slopes(np.cov(*hot))
close(hot_slopes, [m_hot / (m_hot**2 + s_hot**2), 1 / m_hot], 1e-3)

# ---------- wide window: harmonic against arithmetic mean ----------
T_wide = np.array([300.0, 450.0, 600.0, 750.0, 900.0])
m_w, s_w = window(T_wide)
wide_slopes = two_slopes(error_covariance(T_wide, np.eye(5)))
close(wide_slopes, [m_w / (m_w**2 + s_w**2), 1 / m_w], 1e-7)
# fit dG = dH - T dS against T, with equal noise in dG
gs, gi = np.polyfit(T_wide, np.eye(5), 1)
gibbs_response = np.vstack([gi, -gs])
gibbs_slopes = two_slopes(gibbs_response @ gibbs_response.T)
close(gibbs_slopes[0], T_wide.mean(), 1e-7)

# ---------- neglected effect: pressure noise gives unequal ln K noise ----------
P0 = 10 * torr * T / 370.0          # pressure if no dimer dissociated
k = np.exp(lnK_true) * bar / (4 * P0)
alpha = (-k + np.sqrt(k**2 + 4 * k)) / 2
P = P0 * (1 + alpha)
def lnK_from_pressure(total):
    a = total / P0 - 1
    return np.log(4 * a**2 * P0 / ((1 - a) * bar))
close(lnK_from_pressure(P), lnK_true, 1e-9)
gauge = 0.02 * torr
step = 1e-3 * gauge
sig_i = gauge * (lnK_from_pressure(P + step)
                 - lnK_from_pressure(P - step)) / (2 * step)
close(sig_i, (2 / alpha + 1 / (1 - alpha)) * gauge / P0, 1e-5)
uneven = np.diag(sig_i**2)
uneven_slopes = two_slopes(error_covariance(T, uneven))
d = 1 / T - m
shifted = m - s**2 * (sig_i**2 @ d) / (sig_i**2 @ d**2)
close(uneven_slopes[1], 1 / shifted, 1e-6)
weighted_slopes = two_slopes(error_covariance(T, uneven, 1 / sig_i))
T_hm_weighted = 1 / np.average(1 / T, weights=1 / sig_i**2)
close(weighted_slopes[1], T_hm_weighted, 1e-6)

# ---------- neglected effects: thermometer errors and shared offsets ----------
# (for ln K measured directly; in the manometer a misread T also falsifies P0)
T_offset, lnK_offset, T_random = 0.3, 0.02, 0.1
thermo = H0 / (R * T**2)
thermo_H, thermo_S = vant_hoff(T, thermo)
thermo_direction = thermo_H / thermo_S
close(thermo_direction, 2 * T_hm, 0.03)
shared = (sigma**2 * np.eye(n) + T_offset**2 * np.outer(thermo, thermo)
          + lnK_offset**2 * np.ones((n, n)))
shared_slopes = two_slopes(error_covariance(T, shared))

# ---------- neglected effects: heat capacity and vapour non-ideality ----------
lnK_curved = curved_lnK(T, H0, S0, T_hm)
H_fit, S_fit = vant_hoff(T, lnK_curved)
misfit = np.max(np.abs(lnK_curved + H_fit / (R * T) - S_fit / R))
B = -2000e-6                         # assumed second virial coefficient, m3/mol
nonideal = np.max(np.abs(B) * P / (R * T))

# ---------- real, mutually independent differences between compounds ----------
tau_H, tau_S = 3e3, 3.0
mixed_slopes = (V[0, 1] / (V[1, 1] + tau_S**2),
                (V[0, 0] + tau_H**2) / V[0, 1])
M = 200000
H_real = H0 + tau_H * rng.standard_normal(M)
S_real = S0 + tau_S * rng.standard_normal(M)
lnK_real = -H_real / (R * T[:, None]) + S_real / R
mixed = vant_hoff(T, lnK_real + sigma * rng.standard_normal((n, M)))
close(two_slopes(np.cov(*mixed)), mixed_slopes, 0.06)

# ---------- printed numbers ----------
eV = e * N_A
print(f"Temperatures: {T[0]:.0f} to {T[-1]:.0f} K, n = {n}")
print(f"True dH = {H0/1e3:.1f} kJ/mol = {H0/eV:.3f} eV per dimer")
print(f"True dS = {S0:.1f} J/mol/K; noise of ln K = {sigma:.3f}")
print(f"ln K at {T[0]:.0f} K and {T[-1]:.0f} K: "
      f"{lnK_true[0]:.3f}, {lnK_true[-1]:.3f}")
print(f"Mean 1/T, m = {m*1e3:.5f} per 1000 K; s = {s*1e3:.5f} per 1000 K")
print(f"Relative width c = s/m = {c:.5f}; c^2 = {c**2:.6f}")
print(f"Harmonic mean = {T_hm:.2f} K; arithmetic mean = {T.mean():.2f} K")
print(f"Error of dH = {sd_H/1e3:.3f} kJ/mol = {sd_H/eV:.4f} eV")
print(f"Error of dS = {sd_S:.3f} J/mol/K")
print(f"Slope dH on dS = {slope_HS:.2f} K; correlation = {rho:.5f}")
print(f"Inverse slope dS on dH = {two_slopes(V)[1]:.2f} K")
print(f"Major-axis slope (kJ/mol, J/mol/K axes) = {major_slope:.2f} K")
print(f"Error of dG at harmonic mean = {sd_G/1e3:.4f} kJ/mol")
print(f"Error of dG at {T_room:.2f} K = {sd_G_room/1e3:.4f} kJ/mol")
print(f"Correlation of dH and dG errors at {T_room:.2f} K = {corr_room:.4f}")
print(f"One simulated campaign, N = {N} repeats:")
print(f"  dH from {Hc[0].min()/1e3:.2f} to {Hc[0].max()/1e3:.2f} kJ/mol")
print(f"  dS from {Sc[0].min():.2f} to {Sc[0].max():.2f} J/mol/K")
print(f"  standard deviation of dH = {np.sqrt(one[0,0])/1e3:.3f} kJ/mol")
print(f"  slope dH on dS = {one_slopes[0]:.2f} K; r^2 = {one_r2:.5f}")
print(f"  inverse slope dS on dH = {one_slopes[1]:.2f} K")
print(f"Predicted slope standard error = {100*rel_se:.2f} % "
      f"= {rel_se*T_hm:.2f} K")
print(f"Simulated slope standard error, {campaigns} campaigns = "
      f"{100*inverse_slopes.std()/m:.2f} %")
print(f"Other reaction, {T_hot[0]:.0f}-{T_hot[-1]:.0f} K: "
      f"harmonic mean = {1/m_hot:.2f} K")
print(f"  simulated slopes = {hot_slopes[0]:.2f}, {hot_slopes[1]:.2f} K")
print(f"Wide window {T_wide[0]:.0f}-{T_wide[-1]:.0f} K, 5 points: "
      f"c = {s_w/m_w:.4f}")
print(f"  harmonic, arithmetic mean = {1/m_w:.2f}, {T_wide.mean():.2f} K")
print(f"  ln K fit: dH on dS = {wide_slopes[0]:.2f} K, "
      f"inverse dS on dH = {wide_slopes[1]:.2f} K")
print(f"  dG fit: dH on dS = {gibbs_slopes[0]:.2f} K, "
      f"inverse dS on dH = {gibbs_slopes[1]:.2f} K")
print(f"Total pressure = {P[0]/torr:.2f} to {P[-1]/torr:.2f} Torr")
print(f"Dissociated fraction = {alpha[0]:.4f} to {alpha[-1]:.4f}")
print(f"Gauge noise {gauge/torr:.3f} Torr: ln K noise = "
      f"{sig_i[0]:.4f} to {sig_i[-1]:.4f}")
print(f"  unweighted slopes = {uneven_slopes[0]:.2f}, "
      f"{uneven_slopes[1]:.2f} K")
print(f"  weighted slopes = {weighted_slopes[0]:.2f}, "
      f"{weighted_slopes[1]:.2f} K")
print(f"  weighted harmonic mean = {T_hm_weighted:.2f} K")
print(f"Directly measured ln K, random thermometer error {T_random:.1f} K: noise up to "
      f"{T_random*thermo.max():.4f}")
print(f"Shared thermometer offset, ln K measured directly: direction = {thermo_direction:.1f} K")
print(f"Shared offsets {T_offset:.1f} K and {lnK_offset:.2f} in directly measured ln K: "
      f"slopes = {shared_slopes[0]:.2f}, {shared_slopes[1]:.2f} K")
print(f"Heat capacity change {Cp:.0f} J/mol/K: largest ln K misfit = "
      f"{misfit:.5f}")
print(f"  shift of fitted dH from its value at harmonic mean = "
      f"{(H_fit-H0)/1e3:.4f} kJ/mol")
print(f"Non-ideality |B|P/RT, B = {B*1e6:.0f} cm3/mol: up to {nonideal:.5f}")
print(f"Real spread {tau_H/1e3:.1f} kJ/mol and {tau_S:.1f} J/mol/K, "
      f"independent:")
print(f"  slopes = {mixed_slopes[0]:.1f}, {mixed_slopes[1]:.1f} K")
print("PASS")
```

Printed output:

```
Temperatures: 340 to 400 K, n = 7
True dH = 85.0 kJ/mol = 0.881 eV per dimer
True dS = 180.0 J/mol/K; noise of ln K = 0.050
ln K at 340 K and 400 K: -8.419, -3.909
Mean 1/T, m = 2.71064 per 1000 K; s = 0.14701 per 1000 K
Relative width c = s/m = 0.05423; c^2 = 0.002941
Harmonic mean = 368.92 K; arithmetic mean = 370.00 K
Error of dH = 1.069 kJ/mol = 0.0111 eV
Error of dS = 2.902 J/mol/K
Slope dH on dS = 367.83 K; correlation = 0.99853
Inverse slope dS on dH = 368.92 K
Major-axis slope (kJ/mol, J/mol/K axes) = 367.96 K
Error of dG at harmonic mean = 0.0580 kJ/mol
Error of dG at 298.15 K = 0.2103 kJ/mol
Correlation of dH and dG errors at 298.15 K = 0.9749
One simulated campaign, N = 20 repeats:
  dH from 82.27 to 87.60 kJ/mol
  dS from 172.29 to 187.31 J/mol/K
  standard deviation of dH = 1.323 kJ/mol
  slope dH on dS = 360.17 K; r^2 = 0.99739
  inverse slope dS on dH = 361.11 K
Predicted slope standard error = 1.32 % = 4.85 K
Simulated slope standard error, 20000 campaigns = 1.32 %
Other reaction, 600-700 K: harmonic mean = 648.20 K
  simulated slopes = 646.47, 648.27 K
Wide window 300-900 K, 5 points: c = 0.4106
  harmonic, arithmetic mean = 517.24, 600.00 K
  ln K fit: dH on dS = 442.62 K, inverse dS on dH = 517.24 K
  dG fit: dH on dS = 600.00 K, inverse dS on dH = 675.00 K
Total pressure = 9.79 to 15.58 Torr
Dissociated fraction = 0.0649 to 0.4410
Gauge noise 0.020 Torr: ln K noise = 0.0694 to 0.0117
  unweighted slopes = 382.14, 382.38 K
  weighted slopes = 385.99, 386.55 K
  weighted harmonic mean = 386.55 K
Directly measured ln K, random thermometer error 0.1 K: noise up to 0.0088
Shared thermometer offset, ln K measured directly: direction = 737.6 K
Shared offsets 0.3 K and 0.02 in directly measured ln K: slopes = 368.18, 372.00 K
Heat capacity change 20 J/mol/K: largest ln K misfit = 0.00443
  shift of fitted dH from its value at harmonic mean = -0.0117 kJ/mol
Non-ideality |B|P/RT, B = -2000 cm3/mol: up to 0.00125
Real spread 3.0 kJ/mol and 3.0 J/mol/K, independent:
  slopes = 177.8, 3275.1 K
PASS
```
